# Vacuum alignment of defect levels by the macroscopic average of a slab

## Result

A nonpolar slab with outward normal $z$ is filtered over one bulk period $d$. Then:

1. The filtered electrostatic energy of an electron is constant in the slab interior. Call this constant $V_\text{slab}$.
2. The electrostatic potential changes from the interior to the vacuum by
$$\phi_\text{vac}-\phi_\text{slab}=\frac{1}{\varepsilon_0}\int z\,\rho_\text{macro}(z)\,dz ,\qquad V_\text{vac}-V_\text{slab}=-\frac{e}{\varepsilon_0}\int z\,\rho_\text{macro}(z)\,dz ,$$
with the integral running from the midplane to the vacuum.
3. The ionization potential is
$$\mathrm{IP}=(V_\text{vac}-V_\text{slab})-(E_V-V_\text{bulk}).$$
4. A defect level $\epsilon$, measured upward from the valence band edge, lies at $\epsilon-\mathrm{IP}$ relative to the vacuum level.

In Gaussian units $1/\varepsilon_0$ is replaced by $4\pi$.

## Conventions and premises

SI units are used, with $e>0$. The total charge density $\rho$ contains ions and electrons. The potential is $\phi$, and $V=-e\phi$ is the electrostatic energy of an electron. For a function $f$ that is periodic along the surface with cell area $A$,
$$\bar f(z)=\frac1A\int_A f\,dx\,dy,\qquad f_\text{macro}(z)=\frac1d\int_{z-d/2}^{z+d/2}\bar f(z')\,dz'.$$

The premises are:

- **P1.** The slab is neutral, its charge is confined along $z$, and the field $-\bar\phi'$ vanishes in the vacuum on both sides.
- **P2.** The slab has a symmetry that reverses $z$ about its midplane $z=0$, possibly combined with a lateral operation.
- **P3.** In an interior region around $z=0$, wider than $d$, the potential energy is $V(\mathbf r)=V_b(\mathbf r)+C+Fz$. Here $V_b$ is the periodic potential energy of a separate bulk calculation, with cell average $V_\text{bulk}$, and $C$ and $F$ are constants.
- **P4.** All other terms of the one-electron Hamiltonian are the same in the interior as in the bulk calculation.

For wurtzite $(10\bar10)$, P2 can be met as follows. The space group $P6_3mc$ contains a $6_3$ axis along $c$. Three successive operations of this axis give a rotation by 180° with a translation $3c/2$, equivalent to $c/2$. The rotation reverses every direction perpendicular to $c$, including the surface normal. A slab whose midplane contains such a twofold screw axis, and whose two faces are related by it, satisfies P2.

## Proof

### The period and the flat bulk value

The $(10\bar10)$ lattice planes are spaced by
$$d=\frac{\sqrt3}{2}\,a .$$
A lattice vector joining neighbouring planes has normal component $d$ and possibly a lateral component. The lateral component drops out on averaging over the surface cell, so every planar-averaged bulk quantity obeys $\bar f(z+d)=\bar f(z)$. Hence
$$\frac{d f_\text{macro}}{dz}=\frac{\bar f(z+d/2)-\bar f(z-d/2)}{d}=0 .$$
The constant is the average over one period, which is the bulk cell average.

Filtering leaves the function $z$ unchanged, because the window is centred. With P3, wherever the window lies in the interior,
$$V_\text{macro}(z)=V_\text{bulk}+C+Fz .$$

By P2, $\bar\rho(-z)=\bar\rho(z)$. Then $\bar\phi(z)$ and $\bar\phi(-z)$ solve the same Poisson equation with zero field in the vacuum, so they differ at most by a constant. They agree at $z=0$, so $\bar\phi$ is even. A centred window preserves evenness, so $F=0$ and
$$V_\text{slab}=V_\text{bulk}+C. \tag{1}$$
This proves statement 1.

### The potential step

Planar averaging of Poisson's equation removes the lateral derivatives by periodicity. Filtering commutes with differentiation in $z$, so
$$\phi_\text{macro}''(z)=-\frac{\rho_\text{macro}(z)}{\varepsilon_0}. \tag{2}$$
Choose $z_v$ so far outside that the whole window around it lies in the vacuum. There $\phi_\text{macro}=\phi_\text{vac}$ and $\phi_\text{macro}'=0$. At the midplane $\phi_\text{macro}=\phi_\text{slab}$ and $\phi_\text{macro}'=0$. Integration by parts gives
$$\int_0^{z_v}z\,\phi_\text{macro}''\,dz=\big[z\,\phi_\text{macro}'\big]_0^{z_v}-\big[\phi_\text{macro}\big]_0^{z_v}=-(\phi_\text{vac}-\phi_\text{slab}).$$
Inserting (2) yields
$$\phi_\text{vac}-\phi_\text{slab}=\frac1{\varepsilon_0}\int_0^{z_v}z\,\rho_\text{macro}\,dz .$$
Multiplication by $-e$ gives the step in electron energy, which completes statement 2.

Integrating (2) once gives $\int_0^{z_v}\rho_\text{macro}\,dz=0$. The first moment is therefore independent of the origin from which $z$ is measured in the integrand.

### The ionization potential

Let $E_V$ be the valence band edge of the bulk calculation, on the same energy scale as $V_\text{bulk}$. By P3 with $F=0$ and P4, the interior Hamiltonian is the bulk Hamiltonian plus $C$. The bulk edge on the energy scale of the slab is therefore $E_V+C$. Define IP as the vacuum level minus this edge. Using (1),
$$\mathrm{IP}=V_\text{vac}-E_V-C=(V_\text{vac}-V_\text{slab})-(E_V-V_\text{bulk}).$$
Adding a constant to all energies of the bulk calculation, or to all energies of the slab calculation, leaves each bracket unchanged. This proves statement 3.

### The defect level

Let an isolated bulk defect in charge state $q$ have formation energy $E_f(q)+qE_F$, with the Fermi energy $E_F$ measured from the valence band edge. Two charge states $q\neq q'$ have equal formation energies at
$$\epsilon(q/q')=\frac{E_f(q')-E_f(q)}{q-q'} .$$
The valence band edge lies at $-\mathrm{IP}$ relative to the vacuum level. The transition level therefore lies at $\epsilon-\mathrm{IP}$, which is statement 4.

## Illustration: a model of the ZnO$(10\bar10)$ slab

The lattice constants are $a=$ 3.25 Å and $c=$ 5.207 Å (room temperature, compiled in arXiv:1206.3780). They give the filter width $d=$ 2.81 Å and the surface cell area $ac=$ 16.9 Å$^2$.

The charge profile is a model. The slab has six periods, with unrelaxed atomic planes at $z_j=(m+\tfrac13)d$ and $(m+\tfrac23)d$ for $m=-3,\dots,2$. Each plane carries a positive Gaussian of standard deviation $s_p$ and a negative Gaussian of standard deviation $s_n$, with areal charges $\pm\sigma$, where $\sigma=Qe/(ac)$. On the outermost plane of each face the negative Gaussian is displaced inward by $\delta$.

| Assumed parameter | Value |
|---|---|
| electrons per plane and surface cell, $Q$ | 8 |
| width of the positive charge, $s_p$ | 0.2 Å |
| width of the negative charge, $s_n$ | 0.6 Å |
| inward displacement, $\delta$ | 0.01 Å |
| bulk edge, $E_V-V_\text{bulk}$ | 1.2 eV |
| defect level above the edge, $\epsilon$ | 2.0 eV |

**Step for $\delta=0$.** One undisplaced plane is neutral and has no dipole, so its potential $\phi_j$ can be set to vanish far away on both sides. Measuring $z$ from the plane and integrating by parts twice,
$$\int\phi_j\,dz=\int\frac{z^2}{2}\,\phi_j''\,dz=-\frac1{2\varepsilon_0}\int z^2\bar\rho_j\,dz=\frac{\sigma(s_n^2-s_p^2)}{2\varepsilon_0}.$$
The interior is treated as part of an infinite stack with two planes per period. Its average potential above the vacuum is then $2/d$ times this integral, or $\sigma(s_n^2-s_p^2)/(\varepsilon_0d)$.

**Effect of $\delta$.** Moving the negative charge inward on the face at $z>0$ adds $+\sigma\delta$ to the first moment. A centred filter leaves the first moment of this localized neutral change unaltered. By statement 2, $\phi_\text{vac}-\phi_\text{slab}$ grows by $\sigma\delta/\varepsilon_0$. Together,
$$V_\text{vac}-V_\text{slab}=\frac{e\sigma}{\varepsilon_0}\left(\frac{s_n^2-s_p^2}{d}-\delta\right)=\text{8.87}\ \text{eV}.$$

Filtering the planar potential of the six-period slab directly gives 8.87 eV, and the first moment of its filtered charge gives 8.87 eV. The unfiltered planar average $\bar V(0)$ lies 7.10 eV above $V_\text{slab}$, so using it in place of $V_\text{slab}$ would lower the calculated IP by that amount.

The model ionization potential is
$$\mathrm{IP}=\text{8.87}\ \text{eV}-\text{1.2}\ \text{eV}=\text{7.67}\ \text{eV},$$
and the model defect level relative to the vacuum is
$$\epsilon-\mathrm{IP}=\text{−5.67}\ \text{eV}.$$